# Polar Runaway in a Parabolic Band: Energy Loss, Direction and Thresholds

In a one-phonon model of the SiO2 conduction band, an electron at 0.26 eV loses energy to the lattice as fast, per unit path, as a field of 0.77 MV/cm can supply it. At 3.0 eV the loss corresponds to only 0.19 MV/cm. A faster electron therefore meets a weaker brake, and a field that overcomes the brake at its strongest can carry the electron on to ever higher energy.

The cause is that the polar coupling weakens as the momentum transfer grows. This favours collisions with small transfer, and such collisions become sparse along the path of a fast electron. Collisions also turn the electron away from the field, however, so the peak of the energy loss alone does not fix a sharp threshold for a population of electrons.

## The model and its coupling

The band is parabolic, \(E=\hbar^2k^2/2m\), and has no upper end. Electrons are few, so they neither screen the interaction nor block each other's final states. They interact with one longitudinal optical (LO) phonon branch of constant energy \(\hbar\omega\) and thermal occupation \(N\). Collision rates follow Fermi's golden rule. The force \(eF\) is taken as positive along the electron's acceleration.

The coupling follows from screening. Let \(M_q\) couple a charge to mode \(q\) in a crystal of volume \(V\). For two equal static charges, completing the square in the oscillator Hamiltonian lowers the energy of the mode by

\[
\frac{|M_q|^2}{\hbar\omega}\left|e^{i\mathbf q\cdot\mathbf r_1}+e^{i\mathbf q\cdot\mathbf r_2}\right|^2 .
\]

The part that depends on their separation is \(-(2|M_q|^2/\hbar\omega)\cos[\mathbf q\cdot(\mathbf r_1-\mathbf r_2)]\). It must change the Coulomb interaction from its value with dielectric constant \(\epsilon_>\), above the phonon frequency, to that with \(\epsilon_<\), below it. Comparing Fourier components gives

\[
|M_q|^2=\frac{e^2\hbar\omega\gamma}{2\epsilon_0Vq^2},\qquad
\gamma=\frac1{\epsilon_>}-\frac1{\epsilon_<}.
\]

The factor \(1/q^2\) is the long range of the force.

## Collision rates

Define \(x=E/\hbar\omega\), so that \(2m\omega/\hbar=k^2/x\). Let \(c\) be the cosine of the angle between \(\mathbf k\) and \(\mathbf q\). Emission takes \(\mathbf k\) to \(\mathbf k-\mathbf q\), and energy conservation gives

\[
2kqc-q^2=\frac{k^2}{x},\qquad
c=\frac q{2k}+\frac k{2xq}.
\]

The condition \(c\le1\) limits \(q\) to the range between

\[
q_\pm=k\left(1\pm\sqrt{1-1/x}\right),\qquad x>1.
\]

Absorption takes \(\mathbf k\) to \(\mathbf k+\mathbf q\). Then \(c=k/(2xq)-q/(2k)\), and \(-1\le c\le1\) gives

\[
q_\pm=k\left(\sqrt{1+1/x}\pm1\right).
\]

In the golden rule the sum over \(\mathbf q\) becomes \(V/(2\pi)^3\int2\pi q^2\,dq\,dc\). The energy delta function, integrated over \(c\), gives \(m/(\hbar^2kq)\). The emission rate is therefore

\[
\begin{aligned}
W_e&=\frac{2\pi}{\hbar}(N+1)\frac1{4\pi^2}
\frac{e^2\hbar\omega\gamma}{2\epsilon_0}\frac m{\hbar^2k}
\int_{q_-}^{q_+}\frac{dq}{q}\\
&=(N+1)\frac{eF_0}{\hbar k}\ln\frac{q_+}{q_-},
\qquad
F_0=\frac{em\omega\gamma}{4\pi\epsilon_0\hbar}.
\end{aligned}
\]

For absorption, \(N\) replaces \(N+1\), with the absorption limits. In both cases \(q_+q_-=k^2/x\), so \(q_+/q_-=xq_+^2/k^2\). This equals \((\sqrt x+\sqrt{x-1})^2\) for emission and \((\sqrt{x+1}+\sqrt x)^2\) for absorption. The logarithms are \(2\,\mathrm{arcosh}\sqrt x\) and \(2\,\mathrm{arsinh}\sqrt x\).

## Why the energy loss has a peak

The net loss per unit path is the net power divided by the speed \(v=\hbar k/m\):

\[
S=\frac{\hbar\omega(W_e-W_a)}v
=\frac{eF_0}{x}\left[(N+1)\mathrm{arcosh}\sqrt x-N\,\mathrm{arsinh}\sqrt x\right],
\]

for \(x>1\), where \(2m\omega/(\hbar k^2)=1/x\) was used. Below \(x=1\) emission is impossible and only the absorption term remains.

At large \(x\) both inverse functions approach \(\tfrac12\ln(4x)\), so

\[
S\simeq eF_0\frac{\ln(4x)}{2x}.
\]

The occupation \(N\) cancels at this order. The emission rate itself falls as \(\ln(4x)/\sqrt x\), and division by a speed proportional to \(\sqrt x\) gives the remaining factor. Each emission still removes one \(\hbar\omega\), but emissions lie farther apart along the path.

A coupling independent of \(q\) shows why the weakening at large \(q\) matters. The integral \(\int dq/q\) would become \(\int q\,dq=2k^2\sqrt{1-1/x}\). After division by \(k\) in the rate and by \(v\) in the loss, the cold-lattice result would be proportional to \(\sqrt{1-1/x}\). It would rise to a plateau and never fall.

For a cold lattice, \(N=0\), put \(\sqrt x=\cosh u\). Then

\[
\frac S{eF_0}=\frac u{\cosh^2u},\qquad
\frac{d}{du}\frac u{\cosh^2u}=\frac{1-2u\tanh u}{\cosh^2u}.
\]

Since \(u\tanh u\) rises steadily from zero, there is one maximum, at \(u\tanh u=\tfrac12\). This gives \(u=0.7717\), \(x=1.7235\) and \(S_{\max}/eF_0=0.7717/1.7235=0.4477\).

An electron that keeps moving along the force obeys, on average, \(dE/ds=eF-S(E)\). If \(eF<S_{\max}\), the loss curve crosses the force twice. At the lower crossing a small gain in energy increases the loss, so the point is stable. At the upper crossing it reduces the loss, so the point is unstable. Above \(S_{\max}\) no crossing remains, and a forward-moving electron gains energy at every energy.

## Collisions also turn the electron

An emission removes the forward momentum \(\hbar qc=\hbar[q^2/(2k)+k/(2x)]\). Weighting the emission rate with it gives

\[
R_e=(N+1)eF_0\left[\frac{q_+^2-q_-^2}{4k^2}
+\frac1{2x}\ln\frac{q_+}{q_-}\right].
\]

Here \(q_+^2-q_-^2=4k^2\sqrt{1-1/x}\). An absorption removes \(\hbar[q^2/(2k)-k/(2x)]\), and its difference of squares is \(4k^2\sqrt{1+1/x}\). The total friction on directed momentum, for \(x>1\), is

\[
\begin{aligned}
R=eF_0\Big\{&(N+1)\left[\sqrt{1-1/x}+\frac{\mathrm{arcosh}\sqrt x}{x}\right]\\
&+N\left[\sqrt{1+1/x}-\frac{\mathrm{arsinh}\sqrt x}{x}\right]\Big\}.
\end{aligned}
\]

Subtracting \(S\) removes the inverse functions:

\[
R-S=eF_0\left[(N+1)\sqrt{1-1/x}+N\sqrt{1+1/x}\right]\ge0.
\]

Momentum friction thus exceeds energy loss. At high energy it does not vanish but tends to \((2N+1)eF_0\).

Let \(\theta\) be the angle between velocity and force. Scattering is symmetric about the incoming direction, so the mean friction along the force is \(R\cos\theta\). The population averages obey

\[
\begin{aligned}
\frac{d\langle p_z\rangle}{dt}&=eF-\langle R\cos\theta\rangle,\\
\frac{d\langle E\rangle}{dt}&=\left\langle v(eF\cos\theta-S)\right\rangle.
\end{aligned}
\]

These equations do not close, because they contain the whole distribution. An estimate follows for electrons near one energy whose direction has relaxed. Neglecting the slow change of \(\langle p_z\rangle\) gives \(\langle\cos\theta\rangle=eF/R\), provided this is below one. If \(\langle v\cos\theta\rangle\) is also replaced by \(v\langle\cos\theta\rangle\), the mean power is \(v(e^2F^2/R-S)\), which vanishes at

\[
eF=\sqrt{RS}.
\]

The second replacement ignores that electrons moving along the force are also the faster ones. For a narrow, nearly isotropic energy shell in a weak field, the force spreads the momentum \(p=\hbar k\) with diffusion coefficient \(D_p=e^2F^2p/(3R)\). The mean heating is then \(p^{-2}\,d(p^2vD_p)/dp\), which equals \(\tfrac43ve^2F^2/R\) where \(R\) is nearly constant. At high energy the simple estimate therefore puts the balance field about 15% too high.

This balance field also peaks and then falls. Since \(R\ge S\), it lies at or above the forward-motion value. At high energy it tends to \(eF_0\sqrt{(2N+1)\ln(4x)/(2x)}\), which goes to zero. In an unbounded parabolic band with polar scattering alone, any nonzero field therefore has an energy beyond which electrons gain on average. The critical field marks the loss of the barrier that holds cold electrons back. It does not separate fields with and without runaway at all starting energies.

## How large the fields are

The SiO2 example uses rough typical values: \(m=0.5m_e\), a main LO phonon of 0.15 eV, and dielectric constants 2.2 above and 3.0 below that phonon. At 300 K, \(N=0.003\). Then \(\gamma=1/2.2-1/3.0=0.1212\) and \(F_0=1.718\) MV/cm. The cold-lattice forward threshold is \(0.4477\times1.718=0.769\) MV/cm. Heating the lattice to 300 K lowers it by about 0.1%, to 0.768 MV/cm, or 0.077 eV/nm.

The two kinds of friction at 300 K are as follows, with the last column computed from the other two before rounding.

| \(E\) (eV) | \(S/e\) (MV/cm) | \(R/e\) (MV/cm) | \(\sqrt{RS}/e\) (MV/cm) |
|---:|---:|---:|---:|
| 0.2 | 0.71 | 1.58 | 1.05 |
| 0.5 | 0.62 | 2.07 | 1.14 |
| 1.0 | 0.41 | 2.01 | 0.91 |
| 3.0 | 0.19 | 1.87 | 0.59 |

The balance field peaks at 1.22 MV/cm, near 0.31 eV. This relaxed-direction threshold is about 1.6 times the forward one.

A Monte Carlo simulation of 8000 electrons applies the same collision law without assuming a single energy or a relaxed direction. All electrons start at rest in the first four cases, and the table gives their state after 323 fs.

| Field (MV/cm) | Mean energy (eV) | Share above 3 eV |
|---:|---:|---:|
| 0.49 | 0.16 | 0.1% |
| 0.77 | 2.8 | 17.5% |
| 1.22 | 54 | 90.3% |
| 1.84 | 239 | 99.8% |

The transition is gradual. At the forward threshold a sizeable minority is already above 3 eV, although the field is well below the relaxed estimate. That estimate replaces the population by one energy and one mean direction, so it cannot describe electrons that escape through a favourable run of flights. It should not be read as a safe upper field for confinement. At 0.49 MV/cm the barrier is effective over the simulated time, but a few electrons still pass 3 eV.

The highest field also exceeds the high-energy limit of \(R/e\), about 1.73 MV/cm. Momentum friction then cannot balance the force at high energy, even for an electron moving straight along it.

The outcome depends on starting energy as well as on field. At 0.49 MV/cm the forward crossings lie at 0.17 and 0.77 eV, while the simple relaxed estimate puts its upper crossing at 4.75 eV. The link between speed and direction described above lowers that crossing. Electrons started at 45 eV with random directions reach a mean of 63 eV in 323 fs, at the same field that leaves cold electrons at 0.16 eV. Their final mean cosine is 0.246, with a standard sampling error of about 0.006, against 0.281 from \(eF/R\) at the starting energy. This run therefore lies 12% below the closure, but the size of that gap is uncertain by several percentage points. The neglected growth of \(\langle p_z\rangle\) acts in this direction, though its share of the difference was not separated. Energies of tens of eV illustrate the model band and do not predict the behaviour of SiO2.

## What changes in a real oxide

SiO2 has a second strong LO mode, taken here at 0.06 eV, which lowers the dielectric constant's reciprocal further, from \(1/3.0\) to \(1/3.9\). Adding its \(S\) and \(R\) raises the forward threshold to 0.91 MV/cm and the relaxed threshold to 1.51 MV/cm, increases of 18% and 24% over the one-mode values. This stepwise division of the coupling treats the modes as widely separated; taking it from the residues of \(1/\epsilon(\omega)\) for the same constants gives 0.93 and 1.55 MV/cm.

The golden rule is strained. The dimensionless coupling constant

\[
\alpha=\frac{e^2\gamma}{4\pi\epsilon_0\hbar}\sqrt{\frac m{2\hbar\omega}}
\]

is 0.82. At the loss peak, \(\hbar W_e=0.144\) eV, which is more than half the electron energy of 0.259 eV and nearly equal to the phonon energy. Successive collisions are not well separated there. The thresholds are therefore estimates of scale, and this calculation gives no error bound for them.

Acoustic phonons add scattering that grows with energy. Let \(D\) be the deformation potential, \(\rho\) the density and \(c_s\) the sound speed. Classical equipartition gives each strain mode the mean square \(k_BT/(\rho c_s^2V)\). Treating the scattering as elastic and isotropic, the golden rule gives

\[
\nu_{ac}=\frac{2\pi}{\hbar}\frac{D^2k_BT}{\rho c_s^2}\,g(E),\qquad
g(E)=\frac{m^{3/2}\sqrt E}{\sqrt2\,\pi^2\hbar^3},
\]

where \(g\) is the density of states for one spin. This adds \(\hbar k\,\nu_{ac}\), proportional to \(E\), to \(R\). With \(D=3.5\) eV, \(\rho=2200\) kg/m³ and \(c_s=4600\) m/s, the one-mode balance field rises by 2% at its peak, from 0.59 to 0.72 MV/cm at 3 eV, and from 0.375 to 0.592 MV/cm at 9 eV. This \(c_s\) is an average over branches; the longitudinal speed of silica, about 5900 m/s, gives 0.67 and 0.52 MV/cm instead.

Acoustic scattering also changes the high-energy limit. In this elastic estimate the product of \(R\propto E\) and \(S\propto\ln(4x)/x\) grows logarithmically, so the balance field no longer falls to zero but eventually turns upward. With the numbers above the turn comes only near 34 eV, at 0.55 MV/cm, and the rise is so slow that 0.77 MV/cm is regained only near \(10^5\) eV. Elastic acoustic scattering alone therefore removes the runaway of this estimate only for fields below about 0.55 MV/cm. With these numbers it is still lower at 9 eV than at 3 eV. The estimate understates the acoustic effect at several eV, however. It leaves out the energy given to acoustic phonons, which grows with \(E\), and equipartition undercounts emission once the phonon energy exceeds \(k_BT\). Both omissions lower the balance field, and restoring them, with linear phonon dispersion and no limit on \(q\), moves the turn to about 7 eV and 0.67 MV/cm, which is still above the energy where the parabolic band fails.

The parabolic band ends sooner. For a length of 0.5 nm, typical of a unit cell, the wavevector \(\pi/(0.5\ \mathrm{nm})\) is reached at 3.0 eV. Above roughly this energy the real band structure and short-wavelength phonons must replace the model. Neither is included here.

Oxide films can withstand fields of roughly 10 MV/cm, about 7 to 13 times the thresholds found here. The polar threshold is thus not a breakdown field. It indicates where polar scattering alone stops confining electrons to low energy. Nor does it supply the electrons: for a triangular barrier of 3.1 eV at 1.22 MV/cm, the tunnelling exponent \(2\int\kappa\,dz\), with \(\kappa\) the decay constant under the barrier, is 215. That barrier is 25 nm wide, so in films at least this thick tunnelling is negligible, and carriers must enter by another route, such as illumination. A thinner film cuts the barrier short: the exponent is about 25 at 2 nm and 19 at 1.5 nm, where direct tunnelling does supply electrons.

## What to do in practice

**Resolve small momentum transfers.** At high energy the lower limit of \(q\) is about \(k/(2x)\). At 3 eV, where \(x=20\) and \(k\) is about 6.3 nm⁻¹, this is 0.16 nm⁻¹. A first-principles momentum grid coarser than this can overcount or undercount the polar scattering, depending on where its points fall, unless the \(1/q^2\) part of the squared coupling is integrated analytically at small \(q\).

**Compute both frictions.** \(S\) tells whether a forward electron can gain energy, and \(R\) tells how fast collisions remove its directed momentum, by slowing it as well as by turning it. All strong LO modes belong in both. A low-field mobility does not determine either curve at several eV.

**Test a simulated steady state.** Repeat the run for a longer time and from a hotter start, holding the field fixed. In a parabolic, polar-only model a stable mean energy may describe electrons waiting behind a barrier. If the high-energy share keeps growing, the reported average depends on the length of the run. The cure is to add the missing bands and scattering, since an arbitrary energy cutoff would set the answer by hand.

**Use thickness as a bound.** An electron that enters at rest and absorbs no phonons cannot gain more than \(eFd\) in a film of thickness \(d\) under a uniform field. At 1.84 MV/cm, reaching 9 eV, about the gap of SiO2, needs at least \(9/0.184=49\) nm. With the mean one-mode loss included, a forward path to 9 eV is 55 nm long. This is an average over electrons that are never turned. When collisions also turn them, the mean depth in the same model is about 60 nm, with nine in ten between 51 and 75 nm. An electron that happens to emit fewer phonons gets there sooner. Electrons injected with kinetic energy need correspondingly less, so their entry energy must be counted before a thin film is judged free of such carriers.

The full set of values is in the numerical output.

## Calculated quantities

```
Mass 0.5 m_e; temperature 300 K
LO phonons: main 0.15 eV, second 0.06 eV
Dielectric constants: 2.2, 3.0, 3.9
gamma: main 0.1212, second 0.0769
Occupation: main 0.00303, second 0.1089
Field scale F0 = 1.718 MV/cm
Cold lattice: u = 0.7717, x = 1.7235
Cold lattice: max S/(e F0) = 0.4477
Cold-lattice forward threshold 0.7692 MV/cm
300 K loss peak at 0.259 eV
300 K forward threshold 0.7682 MV/cm
Same threshold as energy per length 0.0768 eV/nm
E 0.2 eV: S/e 0.706, R/e 1.575 MV/cm
E 0.5 eV: S/e 0.623, R/e 2.071 MV/cm
E 1.0 eV: S/e 0.413, R/e 2.007 MV/cm
E 3.0 eV: S/e 0.187, R/e 1.872 MV/cm
Relaxed-direction peak at 0.306 eV
Relaxed-direction threshold 1.224 MV/cm
Low test field 0.490 MV/cm
Forward crossings there: 0.166 and 0.765 eV
Upper relaxed crossing there: 4.75 eV
Simulation: 8000 electrons, t0 = 5.38 fs
Observation times 161 and 323 fs; hot means > 3.0 eV
Cold start, 0.490 MV/cm: mean E 0.153, 0.161 eV; hot share 0.1 %
Cold start, 0.768 MV/cm: mean E 0.844, 2.81 eV; hot share 17.5 %
Cold start, 1.224 MV/cm: mean E 11.6, 53.9 eV; hot share 90.3 %
Cold start, 1.837 MV/cm: mean E 56.6, 239 eV; hot share 99.8 %
Hot start, low field: mean E 45.0 to 62.8 eV
Hot-start mean cosine: simulation 0.246, closure 0.281
With second mode: forward threshold 0.907 MV/cm
With second mode: relaxed threshold 1.513 MV/cm
Frohlich coupling constant 0.816
Collision broadening at loss peak 0.144 eV
Acoustic inputs: 3.5 eV, 2200 kg/m3, 4600 m/s
Balance field at 0.31 eV: polar 1.224, with acoustic 1.252 MV/cm
Balance field at 3.00 eV: polar 0.592, with acoustic 0.720 MV/cm
Balance field at 9.00 eV: polar 0.375, with acoustic 0.592 MV/cm
Parabolic E at pi/(0.5 nm): 3.01 eV
Forward path to 9 eV at 1.837 MV/cm: 55.3 nm
Tunnel exponent, 3.1 eV barrier at relaxed threshold: 215
```
